# Logarithmic dispersion at a sharp absorption edge

The forward scattering factor of an atom, $f=f_1-if_2$, fixes both the refraction (through $f_1$) and the absorption (through $f_2$) of a material at photon energy $E$. This page derives that an edge with $f_2=D\,(E_0/E)^2$ above $E_0$ and zero below changes $f_1$, measured from its high-energy limit, by

$$
\Delta f_1(E)=\frac{D E_0^2}{\pi E^2}\,\ln\left|1-\frac{E^2}{E_0^2}\right| ,
$$

so that $f_1$ dips logarithmically on both sides of the edge. We then work out the shape of the dip, its depth when the oscillators are damped, and its effect at 13.5 nm on a model of the silicon L edge.

## Premises and conventions

1. **Field.** The light is monochromatic with time dependence $\exp(-i\omega t)$, photon energy $E=\hbar\omega$ and vacuum wavelength $\lambda=2\pi c/\omega$. Units are SI. The electron has charge $-e$ and mass $m$.
2. **Atom.** The response is linear and nonrelativistic, and the field is uniform across the atom (dipole approximation). The atom is a set of independent electron oscillators.
3. **Edge.** The oscillators of the edge form a continuum, with $g(E')\,dE'$ of them per atom having resonance energies between $E'$ and $E'+dE'$. They share a damping energy $\Gamma>0$. A *sharp* edge means the limit $\Gamma\to0$.
4. **Background.** The rest of the atom consists of $Z_b>0$ free, undamped electrons.
5. **Medium.** There are $N$ atoms per volume, each driven by the macroscopic field. The medium is nonmagnetic, with susceptibility $\chi$ and refractive index $n=\sqrt{1+\chi}$. We write $n=1-\delta+i\beta$, and expressions for $\delta$ and $\beta$ are taken to first order in $\chi$, for $|\chi|\ll1$.
6. **Edge shape.** For the sharp edge the absorptive part is

$$
f_2(E)=\begin{cases}0, & E<E_0,\\[2pt] D\,(E_0/E)^2, & E>E_0,\end{cases}\tag{1}
$$

where the pure number $D>0$ is the jump of $f_2$ at the edge energy $E_0$.

The results hold under these premises. "High-energy limit" refers to the limit $E\to\infty$ of this model.

## Step 1: from oscillators to the scattering factor

In a field of amplitude $\mathcal E$, the displacement $\xi$ of an oscillator with resonance energy $E'$ obeys

$$
m\left(\ddot\xi+\frac{\Gamma}{\hbar}\dot\xi+\frac{E'^2}{\hbar^2}\xi\right)=-e\,\mathcal E\exp(-i\omega t).
$$

Inserting $\xi=\xi_0\exp(-i\omega t)$ and solving for $\xi_0$ gives the dipole amplitude

$$
p=-e\xi_0=-\frac{e^2\hbar^2\mathcal E}{m\,(E^2-E'^2+i\Gamma E)} .
$$

A free electron has $E'=0$ and $\Gamma=0$, and hence $p_{\rm free}=-e^2\hbar^2\mathcal E/(mE^2)$. The scattering factor is defined as the total dipole of the atom divided by $p_{\rm free}$. Each background electron contributes 1, so

$$
f(E)=Z_b+\int_0^\infty g(E')\,\frac{E^2}{E^2-E'^2+i\Gamma E}\,dE'\equiv f_1-if_2 .\tag{2}
$$

For $g\ge0$ the integrand has a negative or vanishing imaginary part. The minus sign in the definition therefore makes $f_2\ge0$.

The polarization of the medium is $Nf\,p_{\rm free}=\varepsilon_0\chi\mathcal E$. With the classical electron radius $r_e=e^2/(4\pi\varepsilon_0mc^2)$ this reads

$$
\chi=-\frac{Ne^2\hbar^2}{\varepsilon_0mE^2}\,f=-\frac{Nr_e\lambda^2}{\pi}\,f .
$$

Expanding $n=1+\chi/2$ gives

$$
\delta=Kf_1,\qquad \beta=Kf_2,\qquad K=\frac{Nr_e\lambda^2}{2\pi}.\tag{3}
$$

A wave $\exp(in\omega z/c)$ then loses intensity as $\exp(-4\pi\beta z/\lambda)$, so positive $f_2$ means absorption.

## Step 2: the dispersion relation

To let $\Gamma\to0$ in (2) we use the Sokhotski–Plemelj formula,

$$
\frac{1}{y+i0}=\mathrm P\,\frac1y-i\pi\,\delta_{\rm D}(y),
$$

where P denotes the Cauchy principal value and $\delta_{\rm D}$ the Dirac delta function. It applies when $g$ is integrable and is smooth around $E'=E$, so we take $E\ne E_0$. For positive energies $\delta_{\rm D}(E^2-E'^2)=\delta_{\rm D}(E'-E)/(2E)$, and the imaginary part of (2) becomes

$$
f_2(E)=\frac{\pi}{2}\,E\,g(E).\tag{4}
$$

In the real part we split the kernel into a constant and a remainder:

$$
\frac{E^2}{E^2-E'^2}=1+\frac{E'^2}{E^2-E'^2}.
$$

The constant integrates to the total oscillator strength of the edge, $G=\int_0^\infty g\,dE'$. In the remainder we eliminate $g$ with (4). The outcome is the Kramers–Kronig relation

$$
f_1(E)=Z_b+G+\Delta f_1(E),\qquad 
\Delta f_1(E)=\frac{2}{\pi}\,\mathrm P\!\int_0^\infty\frac{E'f_2(E')}{E^2-E'^2}\,dE' .\tag{5}
$$

The sign of the denominator shows that absorption at energies above $E$ lowers $\Delta f_1(E)$, while absorption at energies below $E$ raises it.

## Step 3: the oscillator strength of the edge

Equations (1) and (4) give $g(E')=2DE_0^2/(\pi E'^3)$ for $E'>E_0$ and zero below. This function is integrable and is smooth away from $E_0$, as Step 2 requires. Its integral is

$$
G=\frac{2DE_0^2}{\pi}\int_{E_0}^\infty\frac{dE'}{E'^3}=\frac{D}{\pi}.\tag{6}
$$

An edge of height $D$ with this tail thus carries the strength of $D/\pi$ electrons.

## Step 4: the principal-value integral

Introduce the dimensionless variables

$$
x=\frac{E^2}{E_0^2},\qquad u=\frac{E'^2}{E_0^2}.
$$

Then $E'\,dE'=E_0^2\,du/2$, $f_2(E')=D/u$ for $u>1$, and $E^2-E'^2=E_0^2(x-u)$. Equation (5) turns into

$$
\Delta f_1=G\,\Phi(x),\qquad \Phi(x)=\mathrm P\!\int_1^\infty\frac{du}{u\,(x-u)} .\tag{7}
$$

Partial fractions give the integrand and an antiderivative $A(u)$, valid on either side of $u=x$:

$$
\frac{1}{u(x-u)}=\frac1x\left(\frac1u+\frac1{x-u}\right),\qquad A(u)=\frac1x\ln\left|\frac{u}{x-u}\right| .
$$

At the two ends of the range, $A(\infty)=0$ and $A(1)=-x^{-1}\ln|1-x|$.

**Below the edge** ($x<1$) the pole lies outside the range of integration, and

$$
\Phi=A(\infty)-A(1)=\frac{\ln(1-x)}{x}.
$$

**Above the edge** ($x>1$) the principal value in (5) removes the interval $E-a<E'<E+a$ and lets $a\to0$. In the variable $u$ this interval runs from $x-b_-$ to $x+b_+$, with $b_\pm=(2Ea\pm a^2)/E_0^2$. The two remaining pieces add up to

$$
A(x-b_-)-A(1)+A(\infty)-A(x+b_+)=\frac{\ln(x-1)}{x}+\frac1x\ln\frac{(x-b_-)\,b_+}{(x+b_+)\,b_-}.
$$

As $a\to0$, both $b_\pm$ vanish and $b_+/b_-\to1$, so the last term goes to zero.

The two cases combine into $\Phi(x)=x^{-1}\ln|1-x|$. Restoring the energies and using (6), we have the result

$$
\boxed{\;\Delta f_1(E)=\frac{DE_0^2}{\pi E^2}\,\ln\left|1-\frac{E^2}{E_0^2}\right|\;}\qquad(E\ne E_0).\tag{8}
$$

Since $x^{-1}\ln(x-1)\to0$ for $x\to\infty$, the high-energy limit of $f_1$ is $Z_b+G$, and $\Delta f_1$ is the departure from that limit. The whole contribution of the edge oscillators to $f_1$ is $G+\Delta f_1=G(1+\Phi)$.

## Step 5: the shape of the dip

### Below the edge

For $x<1$ the series of the logarithm gives

$$
\Phi(x)=-\sum_{k=0}^\infty\frac{x^k}{k+1}=-1-\frac x2-\frac{x^2}{3}-\dots
$$

All terms are negative, so $\Phi$ falls monotonically from $-1$ at $x=0$ to $-\infty$ at the edge. At low energy $\Delta f_1\to-G$ cancels the constant $G$ in (5), leaving $f_1\to Z_b$. For $0<E<E_0$ the net contribution $G(1+\Phi)$ is negative: the edge lowers $f_1$ below $Z_b$ throughout a range in which it absorbs nothing.

### Close to the edge

With the detuning $\eta=(E-E_0)/E_0$ we have $x=(1+\eta)^2$ and $|1-x|=2|\eta|\,(1+\eta/2)$. Equation (8) becomes

$$
\Delta f_1=\frac{D}{\pi}\,\frac{\ln(2|\eta|)+\ln(1+\eta/2)}{(1+\eta)^2}
=\frac{D}{\pi}\ln\frac{2|E-E_0|}{E_0}+O(\eta\ln|\eta|).\tag{9}
$$

The leading term is even in the detuning and tends to $-\infty$ from both sides. In this limit each tenfold reduction of the distance to the edge lowers $f_1$ by $(D/\pi)\ln10$.

To see why the sign is the same on both sides, split (7) for $x>1$ at $u=2x-1$. The first part is then symmetric about the pole, and pairing the points $u=x\mp t$ gives

$$
\Phi=\int_0^{x-1}\frac{2\,dt}{x^2-t^2}+\int_{2x-1}^\infty\frac{du}{u(x-u)}
=\frac{\ln(2x-1)}{x}+\frac1x\ln\frac{x-1}{2x-1}.
$$

The first term vanishes as $x\to1$, because the oscillators just below the photon energy cancel those just above it. The unpaired oscillators all lie above the photon energy and begin at a distance $|x-1|$ from the pole. The same is true of all the edge oscillators when $x<1$, so the same negative logarithm appears.

### Above the edge

For $x>1$ the function $\Phi$ is negative up to $x=2$ and positive beyond, so $f_1$ crosses its high-energy limit at $E=\sqrt2\,E_0$. The slope is

$$
\Phi'(x)=\frac{1}{x^2}\left[\frac{x}{x-1}-\ln(x-1)\right].
$$

The bracket decreases monotonically from $+\infty$ to $-\infty$, so $\Phi$ has a single maximum. With $\tau=1/(x-1)$ the bracket vanishes when $1+\tau+\ln\tau=0$, that is, when $\tau\exp\tau=\exp(-1)$. The solution is $\tau=W(\exp(-1))=$ 0.2785, where $W$ is the principal branch of the Lambert function. At this point $\Phi=(1+\tau)/(1+1/\tau)=\tau$. Hence $f_1$ overshoots its limit by 0.278 $G$ at $E=$ 2.14 $E_0$, and then approaches the limit from above.

### The interval of negative $f_1$

By (5) and (7), $f_1=0$ requires $\Phi(x)=-1-Z_b/G$, a value below $-1$. The monotonic fall of $\Phi$ below the edge gives one solution $E_-<E_0$. Its monotonic rise between $x=1$ and $x=2$ gives one solution $E_+$ with $E_0<E_+<\sqrt2\,E_0$. Between these energies $f_1$ is negative. For $E_-<E<E_0$ the susceptibility is real and positive, so the refractive index exceeds 1.

## Step 6: the jump fixes the coefficient of the logarithm

Let another absorption spectrum differ from (1) by a function $r(E')$ that is Lipschitz continuous near $E_0$ and for which $\int_0^\infty|r|\,dE'/E'$ is finite. It then has the same jump $D$. Relation (5) is linear, so $\Delta f_1$ gains the term

$$
\frac2\pi\,\mathrm P\!\int_0^\infty\frac{\varphi(E')}{E-E'}\,dE',\qquad \varphi(E')=\frac{E'\,r(E')}{E+E'} .
$$

Take a small interval of fixed width centred on $E$. Within it we may subtract $\varphi(E)$ from the numerator, because the principal value of $1/(E-E')$ over a symmetric interval is zero. The Lipschitz condition then bounds the integrand. Outside the interval the integrand is bounded by a constant times $|r|/E'$, which is integrable.

The added term therefore stays bounded as $E\to E_0$. All such spectra share the divergence $(D/\pi)\ln|E-E_0|$, and the shape of the tail enters through the finite part.

## Step 7: damping gives the dip a finite depth

Keep the distribution $g$ of Step 3, for which $g\,dE'=G\,du/u^2$, and return to (2) with $\Gamma>0$. Define

$$
\gamma=\frac{\Gamma}{E_0},\qquad w=x+i\gamma\sqrt x .
$$

Then

$$
f=Z_b+Gx\int_1^\infty\frac{du}{u^2(w-u)},\qquad 
\frac{1}{u^2(w-u)}=\frac1w\left[\frac1{u^2}+\frac1{u(w-u)}\right].
$$

The first term in the bracket integrates to 1. The second has the antiderivative $w^{-1}[\ln u-\operatorname{Log}(u-w)]$, where Log is the principal logarithm. Because $u-w$ has a negative imaginary part along the whole path, the branch cut is not crossed. The antiderivative vanishes at infinity, and so

$$
f=Z_b+G\,\frac{x}{w}\left[1+\frac{\operatorname{Log}(1-w)}{w}\right].\tag{10}
$$

For $\gamma\to0$ the logarithm tends to $\ln(1-x)$ below the edge and to $\ln(x-1)-i\pi$ above it. The real part of (10) then reproduces (5) with (8), and the imaginary part gives $f_2=\pi G/x=D/x$ above the edge, which is (1). The step in $f_2$ and the dip in $f_1$ are thus the imaginary and real parts of one complex logarithm.

At $E=E_0$ we have $1-w=-i\gamma$ and $\operatorname{Log}(1-w)=\ln\gamma-i\pi/2$. Dropping terms that vanish as $\gamma\to0$,

$$
f_1(E_0)\simeq Z_b+\frac D\pi\left(1-\ln\frac{E_0}{\Gamma}\right),\qquad f_2(E_0)\simeq\frac D2 .\tag{11}
$$

Comparison with (9) shows that, to this order, the damped $f_1$ at the edge equals the sharp-edge value at a distance $\Gamma/2$ from it.

## Numerical illustration: a silicon-like L edge seen from 13.5 nm

We place the edge at the silicon L edge, taking $E_0=$ 99.8 eV as given, and use light of wavelength 13.5 nm. The other parameters are assumed:

- edge height $D=$ 10;
- $Z_b=$ 4 free background electrons per atom;
- atomic density $N=$ 5 × 10²² cm⁻³;
- damping energy $\Gamma=$ 0.2 eV, where damping is included.

The numbers below rest on these assumptions and are those of the model solid.

**Scattering factor.** The photon energy is $E=$ 91.84 eV, which is 7.96 eV below the edge. This gives $x=$ 0.8468 and $\Phi=$ −2.216. By (6) the edge carries $G=$ 3.183 electrons, so the high-energy limit of $f_1$ is 7.183. Equation (8) gives $\Delta f_1=$ −7.053. The net contribution of the edge is $G+\Delta f_1=$ −3.870, and the sharp-edge scattering factor is $f_1=$ 0.130, with $f_2=0$.

**Refraction.** The prefactor in (3) is $K=$ 0.00409. The background electrons by themselves would give $\delta=KZ_b=$ 0.0163. With the edge included, $\delta=$ 5.3 × 10⁻⁴, less than a tenth of that value. This remainder is the difference of two nearly equal terms and depends strongly on the assumed height: it vanishes for $D=-\pi Z_b/(1+\Phi)=$ 10.34.

**Across the edge.** The table lists the sharp-edge values from (1), (5) and (8) and the damped values from (10). Its rows are the working wavelength, the edge itself, and the points 1 eV and 0.1 eV to either side of the edge.

| $E$ (eV) | $f_1$, sharp | $f_2$, sharp | $f_1$, damped | $f_2$, damped |
|---|---|---|---|---|
| 91.84 | 0.13 | 0 | 0.13 | 0.02 |
| 98.80 | -5.53 | 0 | -5.52 | 0.28 |
| 99.70 | -12.63 | 0 | -11.54 | 2.44 |
| 99.80 | $-\infty$ | jump | -12.61 | 4.93 |
| 99.90 | -12.55 | 9.98 | -11.48 | 7.42 |
| 100.80 | -5.00 | 9.80 | -5.02 | 9.45 |

Moving from 1 eV to 0.1 eV from the edge lowers the sharp-edge $f_1$ by 7.10 on the low side and by 7.55 on the high side. These two drops bracket the limiting value $(D/\pi)\ln10=$ 7.33 of (9). With damping, the limiting form (11) gives $f_1(E_0)\simeq$ -12.59, against -12.61 from the full expression (10).

For the sharp edge, $f_1$ is negative between $E_-=$ 92.26 eV and $E_+=$ 104.0 eV. The lower zero corresponds to a wavelength of 13.44 nm. Light of 13.5 nm therefore lies just outside the interval of negative $f_1$, on the low-energy flank of the logarithmic dip, where the model's refractive index is still slightly below 1.